**Exciton levels under weak uniaxial mass anisotropy**

With the mean inverse reduced mass \(1/\mu_0\), taken after the dielectric stretch, held fixed, the 1s level has no first-order shift, while 2p with \(m=0\) and \(m=\pm1\) moves by \(\beta\,\mathrm{Ry}^*/15\) and \(-\beta\,\mathrm{Ry}^*/30\). Here \(\beta\) is the difference between the inverse masses along and across the axis, after the dielectric stretch, multiplied by \(\mu_0\); \(\mathrm{Ry}^*\) is the effective Rydberg. The program asserts the first-order matrix elements by integrating wavefunction gradients, and compares the first-order slopes with levels from a separate diagonalization. It also asserts the closed form of the second-order 1s coefficient, −0.0799, against a series and the curvature of the diagonalized level. For the AlN-like inputs it integrates trial energies in the original coordinates, with the original masses and dielectric tensor, and asserts that they equal the first-order energies. The output gives \(\beta=0.526\), \(\mathrm{Ry}^*=41.2\) meV and a 2p splitting of 2.17 meV at first order, against 2.04 meV from diagonalization. The values printed under neglected effects are rough scales, not computed corrections. The first-order splitting of 10.7 meV applies high-frequency screening at all distances, whereas the lattice screens the wide 2p orbit almost fully; a Haken-type potential raises the splitting by only about 6–15%. For band mixing the program prints the squared mean kinetic energy over the band separation. A second-order estimate needs the mean of the squared kinetic energy instead, which gives about 42 meV for 1s and 1.2 meV for 2p.

## Program and output

```python
"""Weak uniaxial mass anisotropy of a Wannier exciton.

Result under test, in units of the effective Rydberg Ry*:
  E(1s)        = -1   + 0*beta  - (14/27 - 2 pi^2/45) beta^2 + ...
  E(2p, m=0)   = -1/4 + beta/15 + ...
  E(2p, m=+-1) = -1/4 - beta/30 + ...
beta = mu0*(w - 1/mu_perp), 1/mu0 = (2/mu_perp + w)/3,
w = eps_perp/(eps_par*mu_par); mu_perp, mu_par are reduced masses across
and along the axis, eps_perp, eps_par the static dielectric constants.
Ry* = Ry*mu0/(eps_perp*eps_par), masses in free-electron masses.
"""
import numpy as np
import sympy as sp
from numpy.polynomial.legendre import leggauss
from scipy import constants as C
from scipy.linalg import eigh
from scipy.special import roots_laguerre, eval_genlaguerre, gammaln, lpmv

X, Y, Z = sp.symbols("x y z", real=True)
R = sp.sqrt(X**2 + Y**2 + Z**2)
LAG_X, LAG_W = roots_laguerre(48)
COS, COS_W = leggauss(40)
PHI = (np.arange(8) + 0.5) * 2 * np.pi / 8


def space_grid(scale):
    """Cartesian points and volume weights for functions decaying as exp(-r/scale)."""
    r, c, f = np.meshgrid(scale * LAG_X, COS, PHI, indexing="ij")
    radial = scale * LAG_W * np.exp(LAG_X) * (scale * LAG_X)**2
    weight = radial[:, None, None] * COS_W[None, :, None] * (2 * np.pi / 8)
    weight = weight * np.ones_like(r)
    s = np.sqrt(1 - c**2)
    return (r * s * np.cos(f)).ravel(), (r * s * np.sin(f)).ravel(), \
        (r * c).ravel(), weight.ravel()


def value_and_gradient(expr, points):
    parts = [expr] + [sp.diff(expr, q) for q in (X, Y, Z)]
    return np.array([sp.lambdify((X, Y, Z), p, "numpy")(*points) for p in parts])


# ---- first-order matrix elements from wavefunction gradients ----
def quadrupole_matrix(functions, scale):
    """Overlap matrix and matrix of (p_z^2 - p^2/3)/(2 mu0), in Ry*."""
    *points, weight = space_grid(scale)
    data = np.array([value_and_gradient(f, points) for f in functions])
    overlap = np.einsum("ig,jg,g->ij", data[:, 0], data[:, 0], weight)
    along = np.einsum("ig,jg,g->ij", data[:, 3], data[:, 3], weight)
    total = np.einsum("icg,jcg,g->ij", data[:, 1:], data[:, 1:], weight)
    return overlap, along - total / 3, total, data, points, weight


norm2 = 1 / (4 * sp.sqrt(2 * sp.pi))
shell2 = [norm2 * (2 - R) * sp.exp(-R / 2), norm2 * Z * sp.exp(-R / 2),
          norm2 * X * sp.exp(-R / 2), norm2 * Y * sp.exp(-R / 2)]
ov1, quad1, _, _, _, _ = quadrupole_matrix([sp.exp(-R) / sp.sqrt(sp.pi)], 0.5)
ov2, quad2, kin2, data2, pts2, wt2 = quadrupole_matrix(shell2, 1.0)
assert abs(ov1[0, 0] - 1) < 1e-9 and np.allclose(ov2, np.eye(4), atol=1e-9)
assert abs(quad1[0, 0]) < 1e-9
assert np.allclose(quad2, np.diag([0, 1 / 15, -1 / 30, -1 / 30]), atol=1e-9)
assert np.allclose(np.diag(kin2), 0.25, atol=1e-9)
stark_element = abs(np.sum(wt2 * data2[0, 0] * pts2[2] * data2[1, 0]))
radius2 = np.sqrt(sum(p**2 for p in pts2))
mean_radius_2p = np.sum(wt2 * radius2 * data2[1, 0]**2)
assert abs(stark_element - 3) < 1e-8 and abs(mean_radius_2p - 5) < 1e-8


# ---- all-order levels: isotropic kinetic energy, anisotropic potential ----
def levels(beta, odd, m, kappa, n_radial=20, n_angular=4):
    """Lowest two levels in Ry* for one parity and one m."""
    ls = [l for l in range(m, 30) if l % 2 == odd][:n_angular]
    shape = 1 / np.sqrt((1 - beta / 3) * (1 - COS**2)
                        + (1 + 2 * beta / 3) * COS**2)
    theta = np.array([lpmv(m, l, COS) for l in ls])
    theta /= np.sqrt((theta**2 * COS_W).sum(axis=1))[:, None]
    angular = np.einsum("ic,jc,c->ij", theta, theta, shape * COS_W)
    u, du = [], []
    for l in ls:
        a = 2 * l + 2
        for k in range(n_radial):
            scale = np.exp(0.5 * (gammaln(k + 1) - gammaln(k + a + 1)))
            lag = eval_genlaguerre(k, a, LAG_X)
            dlag = -eval_genlaguerre(k - 1, a + 1, LAG_X) if k else 0 * LAG_X
            u.append(scale * LAG_X**(l + 1) * lag)
            du.append(scale * ((l + 1) * LAG_X**l * lag
                               + LAG_X**(l + 1) * (dlag - lag / 2)))
    u, du = np.array(u), np.array(du)
    l_of = np.repeat(ls, n_radial)
    same_l = l_of[:, None] == l_of[None, :]
    kinetic = (du * LAG_W) @ du.T \
        + (l_of * (l_of + 1))[:, None] * ((u * LAG_W / LAG_X**2) @ u.T)
    attraction = (u * LAG_W / LAG_X) @ u.T
    block = np.kron(angular, np.ones((n_radial, n_radial)))
    h = 2 * kappa**2 * kinetic * same_l - 2 * kappa * block * attraction
    return 2 * eigh((h + h.T) / 2, eigvals_only=True)[:2]


def slope_and_curvature(energy, h=0.02):
    plus, zero, minus = energy(h), energy(0.0), energy(-h)
    return (plus - minus) / (2 * h), (plus + minus - 2 * zero) / (2 * h * h)


slope_1s, curve_1s = slope_and_curvature(lambda b: levels(b, 0, 0, 1.0)[0])
slope_2s, _ = slope_and_curvature(lambda b: levels(b, 0, 0, 0.5)[1])
slope_p0, curve_p0 = slope_and_curvature(lambda b: levels(b, 1, 0, 0.5)[0])
slope_p1, curve_p1 = slope_and_curvature(lambda b: levels(b, 1, 1, 0.5)[0])
# the cubic term in beta leaves an error of order h^2 in each slope
assert abs(slope_1s) < 2e-4 and abs(slope_2s) < 5e-4
assert abs(slope_p0 - 1 / 15) < 2e-4 and abs(slope_p1 + 1 / 30) < 2e-4

# ---- second-order 1s shift from Coulomb Sturmian functions ----
ground = sp.exp(-R)
acted = -(sp.diff(ground, Z, 2) - sum(sp.diff(ground, q, 2) for q in (X, Y, Z)) / 3)
source = -(1 + 1 / R) * sp.exp(-R) * (Z**2 / R**2 - sp.Rational(1, 3))
spot = {X: 0.7, Y: -0.4, Z: 1.1}
assert abs(float((acted - source).subs(spot))) < 1e-12
s = sp.symbols("s", positive=True)
for n in (3, 4, 6):
    f = s**2 * sp.exp(-s) * sp.assoc_laguerre(n - 3, 5, 2 * s)
    lhs = -(sp.diff(f, s, 2) + 2 * sp.diff(f, s) / s) / 2 + (3 / s**2 - 1 / s) * f + f / 2
    assert sp.simplify(sp.expand((lhs - (n - 1) * f / s) * sp.exp(s))) == 0
for n in range(3, 13):
    lag = eval_genlaguerre(n - 3, 5, LAG_X)
    projection = np.sum(LAG_W * lag * (LAG_X**4 / 32 + LAG_X**3 / 16))
    assert abs(projection - 3 * n / 8) < 1e-8
n = np.arange(3.0, 5000.0)
sturm_sum = np.sum(n / ((n**2 - 4) * (n - 1)**2 * (n + 1)))
second_1s = -(14 / 27 - 2 * np.pi**2 / 45)
assert abs(-1.6 * sturm_sum - second_1s) < 1e-9
# radial truncation of the all-order basis limits this comparison
assert abs(curve_1s / second_1s - 1) < 5e-3

# ---- AlN-like example: rough typical inputs ----
me_perp, me_par, mh_perp, mh_par = 0.30, 0.32, 4.0, 0.26
eps_perp, eps_par, eps_fast = 8.0, 9.5, 4.4
band_gap_split_meV = 200.0
inv_perp = 1 / me_perp + 1 / mh_perp
inv_par = 1 / me_par + 1 / mh_par
hartree_eV = C.physical_constants["Hartree energy in eV"][0]
bohr_nm = C.physical_constants["Bohr radius"][0] * 1e9


def exciton_parameters(e_perp, e_par):
    w = inv_par * e_perp / e_par
    mu = 3 / (2 * inv_perp + w)
    rydberg = 500 * hartree_eV * mu / (e_perp * e_par)
    return mu, mu * (w - inv_perp), rydberg, bohr_nm * np.sqrt(e_perp * e_par) / mu


mu0, beta, ry, radius = exciton_parameters(eps_perp, eps_par)

# potential of a unit charge in the uniaxial dielectric
potential = 1 / sp.sqrt(eps_par * eps_perp * (X**2 + Y**2) + eps_perp**2 * Z**2)
divergence = eps_perp * (sp.diff(potential, X, 2) + sp.diff(potential, Y, 2)) \
    + eps_par * sp.diff(potential, Z, 2)
assert abs(float(divergence.subs(spot))) < 1e-12
cc, ff = np.meshgrid(COS, PHI, indexing="ij")
ss = np.sqrt(1 - cc**2)
unit = [(ss * np.cos(ff)).ravel(), (ss * np.sin(ff)).ravel(), cc.ravel()]
grad = value_and_gradient(potential, unit)[1:]
outward = -(eps_perp * (grad[0] * unit[0] + grad[1] * unit[1])
            + eps_par * grad[2] * unit[2])
flux = np.sum(outward * np.repeat(COS_W, 8)) * 2 * np.pi / 8
assert abs(flux / (4 * np.pi) - 1) < 1e-9

# stretched trial functions, original masses and dielectric tensor (atomic units)
a_au = np.sqrt(eps_perp * eps_par) / mu0
stretched = sp.sqrt(X**2 + Y**2 + (eps_perp / eps_par) * Z**2)


def trial_energy(expr, scale):
    *points, weight = space_grid(scale)
    v, gx, gy, gz = value_and_gradient(expr, points)
    pot = sp.lambdify((X, Y, Z), potential, "numpy")(*points)
    density = 0.5 * (inv_perp * (gx**2 + gy**2) + inv_par * gz**2) - pot * v**2
    return np.sum(weight * density) / np.sum(weight * v**2)


ry_au = 0.5 * mu0 / (eps_perp * eps_par)
first_1s, first_p0, first_p1 = -1.0, -0.25 + beta / 15, -0.25 - beta / 30
for expr, scale, expected in (
        (sp.exp(-stretched / a_au), a_au / 2, first_1s),
        (Z * sp.exp(-stretched / (2 * a_au)), a_au, first_p0),
        (X * sp.exp(-stretched / (2 * a_au)), a_au, first_p1)):
    assert abs(trial_energy(expr, scale) / ry_au - expected) < 1e-7

sectors = ((0, 0, 1.0), (1, 0, 0.5), (1, 1, 0.5))
full = np.array([levels(beta, *q, n_radial=22, n_angular=5)[0] for q in sectors])
small = np.array([levels(beta, *q, n_radial=15, n_angular=4)[0] for q in sectors])
assert np.max(np.abs(full - small)) < 2e-4
assert np.all(full < np.array([first_1s, first_p0, first_p1]))
split_first = beta * ry / 10
split_full = (full[1] - full[2]) * ry
weak = 0.1
weak_full = levels(weak, 1, 0, 0.5)[0] - levels(weak, 1, 1, 0.5)[0]
assert abs(weak_full / (weak / 10) - 1) < 0.15

# ---- rough scales for neglected effects ----
_, beta_fast, ry_fast, _ = exciton_parameters(eps_fast, eps_fast)
kT_meV = {T: 1e3 * C.k * T / C.e for T in (10, 300)}
z_factor = np.sqrt(eps_par / eps_perp)
gap_2s_2p0 = beta * ry / 15
field_mix = gap_2s_2p0 * 1e-3 / (2 * stark_element * radius * 1e-9 * z_factor) / 1e8
field_break = ry * 1e-3 / (radius * 1e-9) / 1e8
screen_length = mean_radius_2p * radius * 1e-9
density = C.epsilon_0 * np.sqrt(eps_perp * eps_par) * C.k * 300 \
    / (C.e**2 * screen_length**2) / 1e6
lifetime_ps = C.hbar / (split_full * 1e-3 * C.e) * 1e12

print("GENERAL COEFFICIENTS (Ry*)")
print(f"1s first-order matrix element / beta: {abs(quad1[0, 0]):.6f}")
print(f"2s first-order matrix element / beta: {abs(quad2[0, 0]):.6f}")
print(f"2p m=0 first-order / beta: {quad2[1, 1]:.6f}")
print(f"2p m=+-1 first-order / beta: {quad2[2, 2]:.6f}")
print(f"all-order slopes 1s, 2p0, 2p1: {slope_1s:.5f} {slope_p0:.5f} {slope_p1:.5f}")
print(f"Sturmian sum: {sturm_sum:.6f}")
print(f"1s beta^2 coefficient, closed form: {second_1s:.6f}")
print(f"1s beta^2 coefficient, all-order levels: {curve_1s:.5f}")
print(f"2p m=0 beta^2 coefficient, numerical: {curve_p0:.4f}")
print(f"2p m=+-1 beta^2 coefficient, numerical: {curve_p1:.4f}")
print(f"beta={weak}: splitting first order {weak / 10:.5f}, all orders {weak_full:.5f}")
print("AlN EXAMPLE, rough inputs")
print(f"electron masses perp, par (m0): {me_perp:.2f} {me_par:.2f}")
print(f"hole masses perp, par (m0): {mh_perp:.2f} {mh_par:.2f}")
print(f"static dielectric constants perp, par: {eps_perp:.1f} {eps_par:.1f}")
print(f"reduced masses perp, par (m0): {1 / inv_perp:.4f} {1 / inv_par:.4f}")
print(f"w = stretched inverse mass along c (1/m0): {inv_par * eps_perp / eps_par:.4f}")
print(f"mu0 (m0): {mu0:.4f}")
print(f"beta: {beta:.4f}")
print(f"Ry* (meV): {ry:.2f}")
print(f"exciton radius a (nm): {radius:.3f}")
print(f"Rydberg if mu_perp were the reference (meV): {ry / (mu0 * inv_perp):.2f}")
print(f"2p m=0 first-order shift (meV): {beta * ry / 15:.3f}")
print(f"2p m=+-1 first-order shift (meV): {-beta * ry / 30:.3f}")
print(f"2p splitting, first order (meV): {split_first:.3f}")
print(f"2p splitting, all orders (meV): {split_full:.3f}")
print(f"first-order splitting error (%): {100 * (split_first / split_full - 1):.1f}")
print(f"1s second-order shift (meV): {second_1s * beta**2 * ry:.3f}")
print(f"1s all-order shift (meV): {(full[0] + 1) * ry:.3f}")
print(f"all-order 1s, 2p0, 2p1 (meV): {full[0]*ry:.2f} {full[1]*ry:.2f} {full[2]*ry:.2f}")
print(f"1s to 2p m=0, all orders (meV): {(full[1] - full[0]) * ry:.2f}")
print(f"1s to 2p m=+-1, all orders (meV): {(full[2] - full[0]) * ry:.2f}")
print("NEGLECTED EFFECTS")
print(f"high-frequency dielectric constant, rough: {eps_fast:.1f}")
print(f"beta with high-frequency screening: {beta_fast:.3f}")
print(f"Ry* with high-frequency screening (meV): {ry_fast:.0f}")
print(f"first-order splitting, same screening at all distances (meV): {beta_fast * ry_fast / 10:.1f}")
print(f"valence band separation, rough (meV): {band_gap_split_meV:.0f}")
print(f"squared mean kinetic energy / band separation, 1s (meV): {ry**2 / band_gap_split_meV:.1f}")
print(f"squared mean kinetic energy / band separation, 2p (meV): {(ry / 4)**2 / band_gap_split_meV:.2f}")
print(f"2s-2p0 dipole element (a): {stark_element:.3f}")
print(f"field that mixes 2s and 2p0 (MV/cm): {field_mix:.5f}")
print(f"field unit Ry*/(e a) (MV/cm): {field_break:.3f}")
print(f"thermal energy at 10 K, 300 K (meV): {kT_meV[10]:.2f} {kT_meV[300]:.2f}")
print(f"mean 2p radius, isotropic reference state (nm): {mean_radius_2p * radius:.2f}")
print(f"carriers with Debye length = 2p radius, 300 K (cm^-3): {density:.1e}")
print(f"lifetime for width = splitting (ps): {lifetime_ps:.2f}")
print("no test failed")
```

Printed output:

```
GENERAL COEFFICIENTS (Ry*)
1s first-order matrix element / beta: 0.000000
2s first-order matrix element / beta: 0.000000
2p m=0 first-order / beta: 0.066667
2p m=+-1 first-order / beta: -0.033333
all-order slopes 1s, 2p0, 2p1: 0.00001 0.06667 -0.03333
Sturmian sum: 0.049918
1s beta^2 coefficient, closed form: -0.079869
1s beta^2 coefficient, all-order levels: -0.07983
2p m=0 beta^2 coefficient, numerical: -0.0370
2p m=+-1 beta^2 coefficient, numerical: -0.0173
beta=0.1: splitting first order 0.01000, all orders 0.00982
AlN EXAMPLE, rough inputs
electron masses perp, par (m0): 0.30 0.32
hole masses perp, par (m0): 4.00 0.26
static dielectric constants perp, par: 8.0 9.5
reduced masses perp, par (m0): 0.2791 0.1434
w = stretched inverse mass along c (1/m0): 5.8704
mu0 (m0): 0.2301
beta: 0.5263
Ry* (meV): 41.20
exciton radius a (nm): 2.005
Rydberg if mu_perp were the reference (meV): 49.96
2p m=0 first-order shift (meV): 1.445
2p m=+-1 first-order shift (meV): -0.723
2p splitting, first order (meV): 2.168
2p splitting, all orders (meV): 2.043
first-order splitting error (%): 6.1
1s second-order shift (meV): -0.911
1s all-order shift (meV): -0.860
all-order 1s, 2p0, 2p1 (meV): -42.06 -9.19 -11.24
1s to 2p m=0, all orders (meV): 32.86
1s to 2p m=+-1, all orders (meV): 30.82
NEGLECTED EFFECTS
high-frequency dielectric constant, rough: 4.4
beta with high-frequency screening: 0.719
Ry* with high-frequency screening (meV): 149
first-order splitting, same screening at all distances (meV): 10.7
valence band separation, rough (meV): 200
squared mean kinetic energy / band separation, 1s (meV): 8.5
squared mean kinetic energy / band separation, 2p (meV): 0.53
2s-2p0 dipole element (a): 3.000
field that mixes 2s and 2p0 (MV/cm): 0.00110
field unit Ry*/(e a) (MV/cm): 0.205
thermal energy at 10 K, 300 K (meV): 0.86 25.85
mean 2p radius, isotropic reference state (nm): 10.02
carriers with Debye length = 2p radius, 300 K (cm^-3): 1.2e+17
lifetime for width = splitting (ps): 0.32
no test failed
```
